# Phonon localisation in a chain with random masses, derived twice: a numerical check

```python
"""Localisation of phonons in a harmonic chain with random masses.

Result under test, for independent masses and weak scattering, away from the
band top and from a quarter-turn phase advance per site:
amplitude growth rate per site (Lyapunov exponent)
    gamma = (sigma^2/2) tan^2(q/2)  ->  sigma^2 m omega^2 / (8 K)  at low omega
m: mean mass, K: spring constant, sigma: relative rms mass fluctuation,
q: phase advance per site of the ordered chain, x = m omega^2/K = 4 sin^2(q/2).
Localisation length = spacing/gamma. Example: random GaAs/AlAs monolayers.
Growth rates are measured by propagating displacement u and spring force p
through many random chains; t = +1 marks GaAs and t = -1 marks AlAs.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

rng = np.random.default_rng(20)
CHAINS = 8000

# Rough typical material inputs
lattice = 0.5655e-9                      # cubic lattice constant, m
c11_gaas, c11_alas, c44 = 119e9, 125e9, 59e9   # Pa
mass_ga, mass_al, mass_as = 69.72, 26.98, 74.92  # atomic mass units
spacing = lattice / 2
m_gaas, m_alas = mass_ga + mass_as, mass_al + mass_as
m_mean_u = (m_gaas + m_alas) / 2
sigma = (m_gaas - m_alas) / (m_gaas + m_alas)
mass = m_mean_u * const.atomic_mass
c11 = 2 / (1 / c11_gaas + 1 / c11_alas)
eta = (1 / c11_gaas - 1 / c11_alas) / (1 / c11_gaas + 1 / c11_alas)
spring = c11 * lattice                   # per surface cell of one monolayer
speed = spacing * np.sqrt(spring / mass)
f_max = 2 * np.sqrt(spring / mass) / (2 * np.pi)
layers = round(1000e-9 / spacing)


def x_of(f):
    return (2 * np.pi * f) ** 2 * mass / spring


def q_of(x):
    return 2 * np.arcsin(np.sqrt(x) / 2)


def gamma_formula(x, s=sigma):
    return 0.5 * s**2 * np.tan(q_of(x) / 2) ** 2


def random_signs(count=CHAINS):
    raw = rng.integers(0, 256, count // 8, dtype=np.uint8)
    return 2.0 * np.unpackbits(raw) - 1.0


def independent():
    while True:
        yield random_signs()


def pairs(second_sign):
    """Each random layer is followed by an equal (+1) or opposite (-1) one."""
    while True:
        t = random_signs()
        yield t
        yield second_sign * t


def exponential_masses():
    while True:
        yield rng.exponential(size=CHAINS) - 1.0


def mass_cell(x, s):
    def step(u, p, t):
        p = p - x * (1 + s * t) * u
        return u + p, p
    return step


def mass_and_spring_cell(x, s, compliance_contrast):
    def step(u, p, t):
        half = 0.5 * (1 + compliance_contrast * t)
        u = u + half * p
        p = p - x * (1 + s * t) * u
        return u + half * p, p
    return step


def two_atom_cell(x, s, cation_fraction):
    def step(u, p, t):
        p = p - x * (cation_fraction + s * t) * u
        u = u + 0.5 * p
        p = p - x * (1 - cation_fraction) * u
        return u + 0.5 * p, p
    return step


def growth(cell, draw, steps=8000):
    """Mean growth rate, its standard error, and variance/mean of ln amplitude.

    Any positive quadratic norm gives the same rate; the one used here is
    constant in the ordered chain, which removes needless noise.
    """
    a, c = cell(1.0, 0.0, 0.0)
    b, d = cell(0.0, 1.0, 0.0)
    wave = np.linalg.eig(np.array([[a, b], [c, d]]))[1][:, 0]
    phase = np.exp(2j * np.pi * rng.random(CHAINS))
    u, p = (wave[0] * phase).real, (wave[1] * phase).real

    def log_norm(u, p):
        return 0.5 * np.log(-c * u * u + (a - d) * u * p + b * p * p)

    start = log_norm(u, p)
    for _ in range(steps):
        u, p = cell(u, p, next(draw))
    gain = log_norm(u, p) - start
    error = gain.std() / np.sqrt(CHAINS) / steps
    return gain.mean() / steps, error, gain.var() / gain.mean()


def check(measured, error, formula, systematic=0.03):
    """Four standard errors plus room for higher orders in the disorder."""
    assert abs(measured - formula) < 4 * error + systematic * formula, (
        measured, error, formula)


print(f"Mean monolayer mass: {m_mean_u:.2f} u; relative rms sigma: {sigma:.4f}")
print(f"Inputs: lattice constant {lattice*1e9:.4f} nm, C44 {c44/1e9:.0f} GPa")
print(f"C11 GaAs, AlAs: {c11_gaas/1e9:.0f}, {c11_alas/1e9:.0f} GPa")
print(f"Monolayer spacing: {spacing*1e9:.4f} nm; spring: {spring:.2f} N/m")
print(f"Sound speed: {speed:.0f} m/s; top frequency: {f_max/1e12:.3f} THz")
print(f"Stack: {layers} monolayers, {layers*spacing*1e9:.1f} nm")

# Main law at three frequencies
rates = {}
for f in (0.5e12, 1e12, 2e12):
    x = x_of(f)
    g, err, spread = growth(mass_cell(x, sigma), independent())
    full, low = gamma_formula(x), sigma**2 * x / 8
    check(g, err, full)
    rates[f] = g
    print(f"{f/1e12:.1f} THz: x = {x:.5f}, q = {q_of(x):.4f} rad")
    print(f"  gamma formula {full:.3e}, low-frequency form {low:.3e} per layer")
    print(f"  gamma simulated {g:.3e} +- {err:.1e} per layer")
    print(f"  localisation length, formula: {spacing/full*1e9:.0f} nm")
    if f == 1e12:
        assert abs(spread - 1) < 0.1
        print(f"  variance/mean of ln amplitude: {spread:.3f}")
slope = np.log(rates[1e12] / rates[0.5e12]) / np.log(2)
assert abs(slope - 2) < 0.15
print(f"Simulated frequency exponent, 0.5 to 1 THz: {slope:.2f}")

# Strong disorder at low frequency: exponential masses, relative rms = 1
x_low = 0.002
g, err, _ = growth(mass_cell(x_low, 1.0), exponential_masses(), 5000)
check(g, err, x_low / 8, 0.04)
print(f"Exponential masses, x = {x_low}: simulated {g:.3e} +- {err:.1e}")
print(f"  Var(m) omega^2/(8 K <m>): {x_low/8:.3e} per site")

# Correlated layers
for f in (1e12, 2e12):
    x = x_of(f)
    q = q_of(x)
    for name, sign, factor in (("equal pairs", 1, 2 * np.cos(q) ** 2),
                               ("AB/BA pairs", -1, 2 * np.sin(q) ** 2)):
        if f == 2e12 and sign == 1:
            continue
        g, err, _ = growth(mass_cell(x, sigma), pairs(sign))
        predicted = gamma_formula(x) * factor
        check(g, err, predicted, 0.05)
        print(f"{name}, {f/1e12:.0f} THz: simulated {g:.3e} +- {err:.1e}, "
              f"formula {predicted:.3e}")

# Anomaly where the phase advance is a quarter turn
g, err, _ = growth(mass_cell(2.0, 0.1), independent())
anomaly = g / gamma_formula(2.0, 0.1)
assert 0.88 < anomaly < 0.95
print(f"q = pi/2, sigma = 0.1: simulated/formula = {anomaly:.3f}")

# Transmission of the stack between uniform leads of mean mass
f = 1e12
x = x_of(f)
q = q_of(x)
gamma = gamma_formula(x)
right = np.full(CHAINS, np.exp(1j * q))
here = np.ones(CHAINS, dtype=complex)
for _ in range(layers):
    here, right = (2 - x * (1 + sigma * random_signs())) * here - right, here
incident = (right - np.exp(-1j * q) * here) / (2j * np.sin(q))
log_t = -2 * np.log(np.abs(incident))
log_error = log_t.std() / np.sqrt(CHAINS)
check(-log_t.mean(), log_error, 2 * gamma * layers)
print(f"1 THz mean ln T: simulated {log_t.mean():.3f} +- {log_error:.3f}, "
      f"formula {-2*gamma*layers:.3f}")
print(f"  geometric-mean transmission exp(-2 gamma N): {np.exp(-2*gamma*layers):.4f}")

# Normal modes of one free stack
q_cross = 2 * np.arctan(np.sqrt(2 / (sigma**2 * layers)))
x_cross = 4 * np.sin(q_cross / 2) ** 2
f_cross = f_max * np.sin(q_cross / 2)
relative_mass = 1 + sigma * rng.choice([-1.0, 1.0], layers)
bonds = np.full(layers, 2.0)
bonds[[0, -1]] = 1.0
diagonal = bonds / relative_mass
off = -1 / np.sqrt(relative_mass[:-1] * relative_mass[1:])
count = len(eigh_tridiagonal(diagonal, off, eigvals_only=True, select="v",
                             select_range=(-1.0, x_cross)))
count_full = layers * q_cross / np.pi
count_low = np.sqrt(8 * layers) / (np.pi * sigma)
assert abs(count / count_full - 1) < 0.03


def modes(first, last):
    return eigh_tridiagonal(diagonal, off, select="i",
                            select_range=(first, last))[1]


def relative_width(vectors):
    """Mean rms width of kinetic energy over that of a uniform spread."""
    site = np.arange(layers)[:, None]
    weight = vectors**2 / np.sum(vectors**2, axis=0)
    centre = np.sum(site * weight, axis=0)
    width = np.sqrt(np.sum((site - centre) ** 2 * weight, axis=0))
    return np.mean(width) / (layers / np.sqrt(12))


zero = modes(0, 0)[:, 0] / np.sqrt(relative_mass)
zero_spread = np.ptp(zero) / abs(zero.mean())
assert zero_spread < 1e-4
f_high = 3 * f_cross
index_high = int(layers * q_of(x_of(f_high)) / np.pi)
width_low = relative_width(modes(10, 30))
width_high = relative_width(modes(index_high - 20, index_high + 20))
assert width_low > 0.85 and width_high < 0.5
print(f"Crossover (length = stack): {f_cross/1e12:.3f} THz")
print(f"Modes below it: counted {count}, N q/pi {count_full:.1f}, "
      f"sqrt law {count_low:.1f}")
print(f"Share of all modes below it: {100*count/layers:.1f} %")
print(f"Zero mode: relative variation of displacement below 1e-4: "
      f"{zero_spread < 1e-4}")
print(f"Relative width, modes 10-30: {width_low:.3f}; "
      f"near {f_high/1e12:.2f} THz: {width_high:.3f}")

# Neglected effects at 1 THz
g, err, _ = growth(mass_and_spring_cell(x, sigma, eta), independent())
with_springs = 0.5 * np.tan(q / 2) ** 2 * (sigma - eta * np.cos(q)) ** 2
check(g, err, with_springs)
print(f"Relative compliance contrast: {eta:.4f}")
print(f"With random springs: simulated {g:.3e} +- {err:.1e}, "
      f"formula {with_springs:.3e}")
print(f"  gamma with springs / masses only: {with_springs/gamma:.3f}")
cation_fraction = (mass_ga + mass_al) / 2 / m_mean_u
g, err, _ = growth(two_atom_cell(x, sigma, cation_fraction), independent())
print(f"Two-atom monolayer: gamma / rigid-layer formula: {g/gamma:.3f} "
      f"+- {err/gamma:.3f}")

omega = 2 * np.pi * f
cell_volume = lattice**3 / 4
speed_t = np.sqrt(c44 * cell_volume / mass)
temperature, grueneisen = 300.0, 1.0
anharmonic_rate = (2 * grueneisen**2 * const.k * temperature * omega**2
                   / (c44 * cell_volume / 2 * 2 * np.pi * f_max))
mixing_rate = (sigma**2 * cell_volume * omega**4 / (12 * np.pi)
               * (1 / speed**3 + 2 / speed_t**3))
energy_length = spacing / (2 * gamma)
anharmonic_length = speed / anharmonic_rate
print(f"Energy decay length 1/(2 gamma): {energy_length*1e9:.0f} nm")
print(f"Anharmonic path, {temperature:.0f} K, Grueneisen {grueneisen:.0f}, "
      f"rough: {anharmonic_length*1e9:.0f} nm")
print(f"  anharmonic path / energy decay length: "
      f"{anharmonic_length/energy_length:.2f}")
print(f"Transverse sound speed: {speed_t:.0f} m/s")
print(f"Rayleigh path if layers fully mix, isotropic sound speeds, rough: "
      f"{speed/mixing_rate*1e9:.0f} nm")
print("PASS")
```

It prints:

```
Mean monolayer mass: 123.27 u; relative rms sigma: 0.1734
Inputs: lattice constant 0.5655 nm, C44 59 GPa
C11 GaAs, AlAs: 119, 125 GPa
Monolayer spacing: 0.2828 nm; spring: 68.95 N/m
Sound speed: 5189 m/s; top frequency: 5.842 THz
Stack: 3537 monolayers, 1000.1 nm
0.5 THz: x = 0.02930, q = 0.1714 rad
  gamma formula 1.109e-04, low-frequency form 1.101e-04 per layer
  gamma simulated 1.097e-04 +- 1.3e-06 per layer
  localisation length, formula: 2550 nm
1.0 THz: x = 0.11720, q = 0.3440 rad
  gamma formula 4.536e-04, low-frequency form 4.403e-04 per layer
  gamma simulated 4.586e-04 +- 2.7e-06 per layer
  localisation length, formula: 623 nm
  variance/mean of ln amplitude: 0.991
2.0 THz: x = 0.46881, q = 0.6988 rad
  gamma formula 1.995e-03, low-frequency form 1.761e-03 per layer
  gamma simulated 2.001e-03 +- 5.5e-06 per layer
  localisation length, formula: 142 nm
Simulated frequency exponent, 0.5 to 1 THz: 2.06
Exponential masses, x = 0.002: simulated 2.484e-04 +- 2.5e-06
  Var(m) omega^2/(8 K <m>): 2.500e-04 per site
equal pairs, 1 THz: simulated 8.107e-04 +- 3.5e-06, formula 8.040e-04
AB/BA pairs, 1 THz: simulated 1.032e-04 +- 1.3e-06, formula 1.032e-04
AB/BA pairs, 2 THz: simulated 1.664e-03 +- 5.1e-06, formula 1.651e-03
q = pi/2, sigma = 0.1: simulated/formula = 0.918
1 THz mean ln T: simulated -3.213 +- 0.022, formula -3.209
  geometric-mean transmission exp(-2 gamma N): 0.0404
Crossover (length = stack): 0.794 THz
Modes below it: counted 307, N q/pi 306.9, sqrt law 308.9
Share of all modes below it: 8.7 %
Zero mode: relative variation of displacement below 1e-4: True
Relative width, modes 10-30: 1.001; near 2.38 THz: 0.220
Relative compliance contrast: 0.0246
With random springs: simulated 3.394e-04 +- 2.3e-06, formula 3.405e-04
  gamma with springs / masses only: 0.751
Two-atom monolayer: gamma / rigid-layer formula: 0.963 +- 0.006
Energy decay length 1/(2 gamma): 312 nm
Anharmonic path, 300 K, Grueneisen 1, rough: 777 nm
  anharmonic path / energy decay length: 2.49
Transverse sound speed: 3610 m/s
Rayleigh path if layers fully mix, isotropic sound speeds, rough: 1860 nm
PASS
```
